# Why a symmetric double gate halves the average normal field: test program

```python
"""Average normal field in single-gate and symmetric double-gate films.

Result under test: for N electrons per area in an undoped film of permittivity
eps, the electron-weighted mean of |F| is e*N/(2*eps) with one gate (zero field
at the back face) and e*N/(4*eps) with two equal gates.
For any split of the surface fields F0 (front) and Ft (back), with
s = eps*(F0+Ft)/(2*e*N), the mean is (e*N/eps)*(1/4+s^2) if |s| <= 1/2,
and (e*N/eps)*|s| otherwise.
Method: self-consistent Schroedinger-Poisson solution with gates behind oxides,
then quadrature of density times field. Classical profiles are a second check.
Internal units: nm, V, eV; densities in nm^-2 and nm^-3.
phi is the electrostatic potential; the electron potential energy is -phi.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

eps_rel, mass_ratio, valleys, temperature = 12.0, 0.5, 2, 300.0
oxide_length = 3.0   # oxide thickness times film/oxide permittivity ratio, nm
N_ref = 0.1          # electrons per nm^2
kT = sc.k * temperature / sc.e
charge_factor = sc.e / (eps_rel * sc.epsilon_0) * 1e9           # e/eps, V nm
kinetic = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18  # eV nm^2
dos = valleys * mass_ratio * sc.m_e / (np.pi * sc.hbar**2) * sc.e * 1e-18
CELLS, STATES = 200, 25


def solve_film(t, N, back_gate, back_bias=0.0, doping=0.0):
    """Solve at fixed N; the front gate potential is the zero of phi."""
    h = t / CELLS
    size = CELLS + 1
    width = np.full(size, h)
    width[[0, -1]] = h / 2
    A = np.diag(np.full(size, -2 / h))
    A += np.diag(np.full(CELLS, 1 / h), 1) + np.diag(np.full(CELLS, 1 / h), -1)
    A[0, 0] = -1 / h - 1 / oxide_length
    A[-1, -1] = -1 / h
    source = np.zeros(size)
    if back_gate:
        A[-1, -1] -= 1 / oxide_length
        source[-1] = back_bias / oxide_length
    phi = np.linalg.solve(A, charge_factor * width * (N / t + doping) - source)
    mu = None
    converged = False
    for _ in range(200):
        old = phi.copy()
        energy, vec = eigh_tridiagonal(
            2 * kinetic / h**2 - old[1:-1],
            np.full(CELLS - 2, -kinetic / h**2),
            select='i', select_range=(0, STATES - 1))
        prob = np.zeros((size, STATES))
        prob[1:-1] = vec**2 / h
        if mu is None:
            mu = energy[0]

        def residual(p, m):
            arg = (m - energy[None, :] + (p - old)[:, None]) / kT
            dens = dos * kT * np.sum(prob * np.logaddexp(0, arg), axis=1)
            slope = dos * np.sum(prob * expit(arg), axis=1)
            r = A @ p + source - charge_factor * width * (dens + doping)
            return np.append(r, width @ dens - N), dens, slope

        new = old.copy()
        res, dens, slope = residual(new, mu)
        for _ in range(100):
            norm = np.linalg.norm(res)
            if norm < 1e-10:
                break
            J = np.zeros((size + 1, size + 1))
            J[:size, :size] = A - np.diag(charge_factor * width * slope)
            J[:size, size] = -charge_factor * width * slope
            J[size, :size] = width * slope
            J[size, size] = width @ slope
            step = np.linalg.solve(J, -res)
            scale = 1.0
            while scale > 1e-6:
                trial = residual(new + scale * step[:-1], mu + scale * step[-1])
                if np.linalg.norm(trial[0]) < norm:
                    break
                scale /= 2
            new = new + scale * step[:-1]
            mu = mu + scale * step[-1]
            res, dens, slope = trial
        change = np.max(np.abs(new - old))
        if change < 1e-7 and np.linalg.norm(res) < 1e-8:
            phi = new
            converged = True
            break
        phi = old + 0.8 * (new - old)
    assert converged, "self-consistent loop did not converge"

    x = np.linspace(0, t, size)
    fine = np.linspace(0, t, 4001)
    field = -CubicSpline(x, phi)(fine, 1)
    n = CubicSpline(x, dens)(fine)
    total = np.trapezoid(n, fine) if hasattr(np, "trapezoid") else np.trapz(n, fine)
    weight = n * (fine[1] - fine[0]) / total   # density vanishes at both walls
    front = -phi[0] / oxide_length
    back = (phi[-1] - back_bias) / oxide_length if back_gate else 0.0
    depth = np.minimum(fine, t - fine) if back_gate else fine
    return dict(mean=weight @ np.abs(field), signed=weight @ field,
                rms=np.sqrt(weight @ field**2), front=front, back=back,
                below_half=np.sum(weight[np.abs(field) < front / 2]),
                middle=dens[CELLS // 2] / dens.max(), depth=weight @ depth)


def classical_film(t, N, double):
    """Boltzmann electrons: phi = -2 kT ln cos(b y), y from the zero-field plane."""
    length, share = (t / 2, N / 2) if double else (t, N)
    b = brentq(lambda q: 2 * kT * q * np.sin(q * length)
               - charge_factor * share * np.cos(q * length),
               1e-9, np.pi / (2 * length))

    def density(y):
        return 2 * kT * b**2 / charge_factor / np.cos(b * y)**2

    def average(g):
        return quad(lambda y: density(y) * g(y), 0, length,
                    limit=300, epsabs=1e-11)[0] / share
    return (average(lambda y: 2 * kT * b * np.tan(b * y)),
            average(lambda y: length - y))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


MV = 1000.0  # V/nm to MV/m
full = charge_factor * N_ref
print(f"relative permittivity: {eps_rel:.1f}")
print(f"mass (normal and in-plane): {mass_ratio:.2f} electron masses")
print(f"valley degeneracy: {valleys}; temperature: {temperature:.0f} K")
print(f"oxide thickness times permittivity ratio: {oxide_length:.1f} nm")
print(f"total electron density N: {N_ref * 1e18:.2e} m^-2")
print(f"e N / eps: {full * MV:.2f} MV/m")
print(f"formula, single gate: {full / 2 * MV:.2f} MV/m = {full / 2 * 10:.3f} MV/cm")
print(f"formula, double gate: {full / 4 * MV:.2f} MV/m = {full / 4 * 10:.3f} MV/cm")

# Discretization errors are of order (grid step / density length)^2, about 1e-3.
for t in (5.0, 20.0):
    single = solve_film(t, N_ref, False)
    double = solve_film(t, N_ref, True)
    for name, r, expected in (("single", single, full / 2),
                              ("double", double, full / 4)):
        assert close(r["mean"], expected, 4e-3)
        assert close(r["front"], 2 * expected, 1e-5)
        assert close(r["rms"], r["front"] / np.sqrt(3), 5e-3)
        assert abs(r["below_half"] - 0.5) < 0.01
        c_mean, c_depth = classical_film(t, N_ref, name == "double")
        assert close(c_mean, expected, 1e-6)
        assert c_depth < r["depth"]
        print(f"[{name} gate, t = {t:.0f} nm]")
        print(f"  front surface field: {r['front'] * MV:.2f} MV/m")
        print(f"  mean |F|, quantum: {r['mean'] * MV:.2f} MV/m")
        print(f"  mean |F|, classical: {c_mean * MV:.2f} MV/m")
        print(f"  rms field: {r['rms'] * MV:.2f} MV/m")
        print(f"  electrons below half surface field: {r['below_half']:.3f}")
        print(f"  mean depth, quantum / classical: {r['depth']:.2f} / {c_depth:.2f} nm")
        print(f"  midplane density / peak density: {r['middle']:.2e}")
    assert abs(double["signed"]) < 1e-4 * full
    assert close(double["back"], -double["front"], 1e-4)
    print(f"ratio single/double, t = {t:.0f} nm: {single['mean'] / double['mean']:.3f}")

# A film thick enough for two separate channels with a nearly empty middle.
t_thick = 30.0
single = solve_film(t_thick, N_ref, False)
double = solve_film(t_thick, N_ref, True)
assert double["middle"] < 0.05
assert close(single["mean"], full / 2, 4e-3)
assert close(double["mean"], full / 4, 4e-3)
print(f"double gate, t = {t_thick:.0f} nm: midplane / peak density "
      f"{double['middle']:.2e}, mean |F| {double['mean'] * MV:.2f} MV/m")
print(f"ratio single/double, t = {t_thick:.0f} nm: "
      f"{single['mean'] / double['mean']:.3f}")

twice = solve_film(20.0, 2 * N_ref, True)
assert close(twice["mean"], full / 2, 4e-3)
print(f"double gate, 2N, t = 20 nm: mean |F| {twice['mean'] * MV:.2f} MV/m")

print("unequal gate potentials, t = 10 nm, total density N:")
splits = []
for bias in (0.0, -0.3, -1.5):
    r = solve_film(10.0, N_ref, True, back_bias=bias)
    s = (r["front"] + r["back"]) / (2 * full)
    law = full * (0.25 + s**2 if abs(s) <= 0.5 else abs(s))
    assert close(r["mean"], law, 4e-3)
    splits.append((s, r["mean"]))
    print(f"  back minus front {bias:.1f} V: s {round(s, 3) + 0.0:.3f}, "
          f"mean |F| {r['mean'] * MV:.2f}, formula {law * MV:.2f} MV/m")
assert 0.02 < splits[1][0] < 0.5 < splits[2][0]
assert splits[0][1] < splits[1][1] < splits[2][1]

t_doped, strong, weak = 20.0, 1e-3, 1e-6  # nm, nm^-3, nm^-3
print(f"acceptor doping {strong * 1e27:.1e} m^-3, t = {t_doped:.0f} nm:")
for name, gate, base, part in (("single", False, full / 2, 1.0),
                               ("double", True, full / 4, 0.5)):
    r = solve_film(t_doped, N_ref, gate, doping=strong)
    bound = part * charge_factor * strong * t_doped
    excess = r["mean"] - base
    assert 0.1 * bound < excess < bound
    print(f"  {name}: mean |F| {r['mean'] * MV:.2f}, excess {excess * MV:.2f}, "
          f"bound {bound * MV:.2f} MV/m")
weak_bound = charge_factor * weak * t_doped
assert weak_bound < 1e-3 * full / 4
print(f"single-gate bound at {weak * 1e27:.1e} m^-3: {weak_bound * MV:.3f} MV/m")
print("checks complete")
```

Running it gives:

```
relative permittivity: 12.0
mass (normal and in-plane): 0.50 electron masses
valley degeneracy: 2; temperature: 300 K
oxide thickness times permittivity ratio: 3.0 nm
total electron density N: 1.00e+17 m^-2
e N / eps: 150.79 MV/m
formula, single gate: 75.40 MV/m = 0.754 MV/cm
formula, double gate: 37.70 MV/m = 0.377 MV/cm
[single gate, t = 5 nm]
  front surface field: 150.79 MV/m
  mean |F|, quantum: 75.40 MV/m
  mean |F|, classical: 75.40 MV/m
  rms field: 87.06 MV/m
  electrons below half surface field: 0.500
  mean depth, quantum / classical: 1.73 / 0.79 nm
  midplane density / peak density: 4.60e-01
[double gate, t = 5 nm]
  front surface field: 75.40 MV/m
  mean |F|, quantum: 37.70 MV/m
  mean |F|, classical: 37.70 MV/m
  rms field: 43.53 MV/m
  electrons below half surface field: 0.500
  mean depth, quantum / classical: 1.61 / 0.78 nm
  midplane density / peak density: 9.99e-01
ratio single/double, t = 5 nm: 2.000
[single gate, t = 20 nm]
  front surface field: 150.79 MV/m
  mean |F|, quantum: 75.40 MV/m
  mean |F|, classical: 75.40 MV/m
  rms field: 87.07 MV/m
  electrons below half surface field: 0.500
  mean depth, quantum / classical: 2.36 / 1.25 nm
  midplane density / peak density: 1.11e-02
[double gate, t = 20 nm]
  front surface field: 75.40 MV/m
  mean |F|, quantum: 37.70 MV/m
  mean |F|, classical: 37.70 MV/m
  rms field: 43.53 MV/m
  electrons below half surface field: 0.501
  mean depth, quantum / classical: 2.76 / 1.58 nm
  midplane density / peak density: 5.40e-02
ratio single/double, t = 20 nm: 2.000
double gate, t = 30 nm: midplane / peak density 2.30e-02, mean |F| 37.70 MV/m
ratio single/double, t = 30 nm: 2.000
double gate, 2N, t = 20 nm: mean |F| 75.40 MV/m
unequal gate potentials, t = 10 nm, total density N:
  back minus front 0.0 V: s 0.000, mean |F| 37.70, formula 37.70 MV/m
  back minus front -0.3 V: s 0.207, mean |F| 44.13, formula 44.13 MV/m
  back minus front -1.5 V: s 0.846, mean |F| 127.60, formula 127.60 MV/m
acceptor doping 1.0e+24 m^-3, t = 20 nm:
  single: mean |F| 103.13, excess 27.74, bound 30.16 MV/m
  double: mean |F| 49.27, excess 11.57, bound 15.08 MV/m
single-gate bound at 1.0e+21 m^-3: 0.030 MV/m
checks complete
```
